**Channel gains of an erbium-fibre amplifier from one transcendental equation**

Without background loss or amplified spontaneous emission, the total output photon flux satisfies $Q_{\rm out}=\sum_kQ_k^{\rm in}\exp[-\alpha_kL+(Q_{\rm in}-Q_{\rm out})(\alpha_k+g_k)/\zeta]$, and each exponential is the gain of its channel. Here $Q_k^{\rm in}$ are the input fluxes and $Q_{\rm in}$ their sum, $\alpha_k$ and $g_k$ are the absorption and full-inversion gain coefficients, $L$ is the fibre length, and $\zeta$ is doped area times ion density divided by lifetime. The program asserts that the root reproduces the gains found by shooting on the local equations with a counter-propagating pump, and that reversing this pump leaves the gains unchanged. It also asserts agreement for eight random channel sets, the interior profile at three points, the Lambert-function result for one channel, and the response of the gains to two of the inputs. A further assertion confirms the extra term that background loss adds to the photon budget. For the five-channel example, the output shows gains of 18.3, 18.8 and 12.4 dB at 1535, 1550 and 1560 nm. Background loss, amplified spontaneous emission, radial variation and upconversion together lower these gains by about 0.2 dB for the chosen parameters.

## Program and output

```python
"""
Result under test: for an erbium fibre without background loss or amplified
spontaneous emission (ASE), the total output photon flux Qout is the root of
    Qout = sum_k Qin_k * exp(-a_k L + (Qin - Qout) (a_k + g_k) / zeta)
and each exponential is the gain of channel k.
Symbols: Qin_k input photon flux (1/s), Qin its sum, a_k and g_k absorption and
full-inversion gain coefficients (1/m), L length (m), x excited ion fraction,
zeta = doped area * ion density / lifetime (1/(s m)), S = integral of x dz.
"""
import numpy as np
from scipy.constants import h, c, k as k_B
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, fsolve
from scipy.special import lambertw

DB = 10 / np.log(10)


def root_gains(q_in, a, g, zeta, length):
    """Total output flux and log gains from the transcendental equation."""
    total = q_in.sum()

    def exponent(q_out):
        return -a * length + (total - q_out) * (a + g) / zeta

    def mismatch(q_out):
        return q_out - np.sum(q_in * np.exp(exponent(q_out)))
    q_out = brentq(mismatch, max(0.0, total - zeta * length), total, rtol=1e-15)
    return q_out, exponent(q_out), mismatch


def integrate_local(log_start, a, g, zeta, length, direction):
    """Integrate the local equations from z = 0; the last variable is S."""
    def slope(z, y):
        q = np.exp(y[:-1])
        x = (a @ q) / (zeta + (a + g) @ q)
        return np.append(direction * ((a + g) * x - a), x)
    return solve_ivp(slope, (0, length), np.append(log_start, 0.0),
                     method="DOP853", rtol=1e-11, atol=1e-11, dense_output=True)


def forward_log_gain(q_in, a, g, zeta, length):
    run = integrate_local(np.log(q_in), a, g, zeta, length, np.ones(len(a)))
    return run.y[:-1, -1] - np.log(q_in)


# ---------- example parameters (rough range of erbium-doped silica fibre) ----
density, lifetime, radius, length = 5e24, 10e-3, 1.4e-6, 18.0
temperature, crossing = 300.0, 1530e-9
area = np.pi * radius**2
zeta = area * density / lifetime
wave = np.array([980, 1480, 1535, 1550, 1560]) * 1e-9
power_in = np.array([40, 20, 0.2, 0.2, 0.2]) * 1e-3
direction = np.array([1, -1, 1, 1, 1])
sigma_pump = 2e-25
gaussians = [(3.0e-25, 1530e-9, 4e-9), (2.0e-25, 1545e-9, 12e-9),
             (2.2e-25, 1490e-9, 25e-9)]   # height m^2, centre m, std. dev. m


def cross_sections(lam):
    absorb = sum(p * np.exp(-(lam - m)**2 / (2 * s**2)) for p, m, s in gaussians)
    ratio = np.exp(h * c * (1 / crossing - 1 / lam) / (k_B * temperature))
    is_pump = lam < 1.2e-6
    return (np.where(is_pump, sigma_pump, absorb),
            np.where(is_pump, 0.0, absorb * ratio))


def mode_radius(lam):
    return np.where(lam < 1.2e-6, 2.0e-6, 2.8e-6)


sig_a, sig_e = cross_sections(wave)
overlap = 1 - np.exp(-2 * radius**2 / mode_radius(wave)**2)
a, g = overlap * sig_a * density, overlap * sig_e * density
q_in = power_in * wave / (h * c)
q_out, log_gain, mismatch = root_gains(q_in, a, g, zeta, length)
gain = np.exp(log_gain)
power_out = power_in * gain
S_total = (q_in.sum() - q_out) / zeta

# ---------- test: shooting on the local equations, 1480 nm pump backward -----
back = 1


def start_values(log_back):
    y = np.log(q_in)
    y[back] = log_back
    return y


def shoot(log_back):
    run = integrate_local(start_values(log_back), a, g, zeta, length, direction)
    return run.y[back, -1] - np.log(q_in[back])


log_back = brentq(shoot, np.log(q_in[back]) - a[back] * length - 1e-3,
                  np.log(q_in[back]) + g[back] * length + 1e-3, xtol=1e-11)
local = integrate_local(start_values(log_back), a, g, zeta, length, direction)
local_gain = local.y[:-1, -1] - np.log(q_in)
local_gain[back] = log_back - np.log(q_in[back])
shoot_error = np.max(np.abs(local_gain - log_gain))
assert shoot_error < 1e-6
assert abs(local.y[-1, -1] - S_total) < 1e-6 * S_total

# ---------- test: reversing the backward pump leaves every gain unchanged ----
reverse_error = np.max(np.abs(forward_log_gain(q_in, a, g, zeta, length)
                              - local_gain))
assert reverse_error < 1e-6

# ---------- test: interior profile from one scalar equation ------------------
fwd, bwd = direction > 0, direction < 0
b = a + g


def profile_mismatch(S, z):
    ahead = q_in[fwd] * np.exp(b[fwd] * S - a[fwd] * z)
    behind = q_in[bwd] * np.exp(b[bwd] * (S_total - S) - a[bwd] * (length - z))
    start = q_in[fwd].sum() - (q_in * gain)[bwd].sum()
    return zeta * S + ahead.sum() - behind.sum() - start


for z in np.array([0.2, 0.5, 0.8]) * length:
    S = brentq(profile_mismatch, 0, S_total, args=(z,))
    assert abs(S - local.sol(z)[-1]) < 1e-6 * S_total

# ---------- test: random channel sets, and a single root in each -------------
rng = np.random.default_rng(4)
random_error = 0.0
for trial in range(8):
    ra, rg = rng.uniform(0.1, 2, 3), rng.uniform(0, 2, 3)
    rq, rl = 10 ** rng.uniform(-2, 1.3, 3), rng.uniform(1, 8)
    _, predicted, f = root_gains(rq, ra, rg, 1.0, rl)
    random_error = max(random_error, np.max(np.abs(
        predicted - forward_log_gain(rq, ra, rg, 1.0, rl))))
    signs = np.sign([f(q) for q in np.linspace(0, rq.sum(), 1000)])
    assert np.count_nonzero(np.diff(signs)) == 1
assert random_error < 1e-6

# ---------- test: one channel alone gives a Lambert W function ---------------
q_sat = zeta / b
u = q_in[0] / q_sat[0]
alone = q_sat[0] * lambertw(u * np.exp(u - a[0] * length)).real
alone_local = q_in[0] * np.exp(
    forward_log_gain(q_in[:1], a[:1], g[:1], zeta, length)[0])
assert abs(alone / alone_local - 1) < 1e-6

# ---------- test: response of all gains to a change of one input -------------
B = np.sum(q_in * gain / q_sat)
for j in (0, 2):
    step = np.zeros(5)
    step[j] = 1e-3 * q_in[j]
    measured = (forward_log_gain(q_in + step, a, g, zeta, length)
                - forward_log_gain(q_in - step, a, g, zeta, length)) / (2 * step[j])
    formula = (1 - gain[j]) / ((1 + B) * q_sat)
    assert np.allclose(measured, formula, rtol=1e-3)
slope_pump = DB * (1 - gain[0]) / ((1 + B) * q_sat[3]) * 1e-3 * wave[0] / (h * c)
slope_signal = DB * (1 - gain[2]) / ((1 + B) * q_sat[3]) * 1e-3 * wave[2] / (h * c)

# ---------- neglected effects: solver resolved along z and radius ------------
grid = np.linspace(0, length, 121)
x_base = np.array([(a @ np.exp(local.sol(z)[:-1]))
                   / (zeta + b @ np.exp(local.sol(z)[:-1])) for z in grid])
edges = np.linspace(1480e-9, 1600e-9, 49)
bins = (edges[1:] + edges[:-1]) / 2
bin_width = c / edges[:-1] - c / edges[1:]


def resolved(rings=1, ase=0.0, loss=0.0, upconversion=0.0):
    """Self-consistent x(ring, z); returns log gains, fluxes, x, output
    fluxes, ASE powers."""
    lam = np.concatenate([wave, bins, bins])
    way = np.concatenate([direction, np.ones(48), -np.ones(48)])
    launched = np.concatenate([q_in, np.zeros(96)])[:, None]
    width = np.concatenate([np.zeros(5), bin_width, bin_width])[:, None]
    if ase == 0:
        lam, way, launched, width = lam[:5], way[:5], launched[:5], width[:5]
    sa, se = (s[:, None] for s in cross_sections(lam))
    r2 = radius**2 * np.arange(rings + 1) / rings
    inside = 1 - np.exp(-2 * r2[None, :] / mode_radius(lam)[:, None]**2)
    part = np.diff(inside, axis=1)
    backward = way < 0

    def fields(x, scale):
        excited = part @ x
        rate = density * ((sa + se) * excited
                          - sa * part.sum(axis=1, keepdims=True)) - scale * loss
        source = scale * ase * 2 * density * se * excited * width
        rate[backward] = rate[backward, ::-1]
        source[backward] = source[backward, ::-1]
        log_g = cumulative_trapezoid(rate, grid, axis=1, initial=0)
        added = cumulative_trapezoid(source * np.exp(-log_g), grid, axis=1,
                                     initial=0)
        flux = np.exp(log_g) * (launched + added)
        ends = flux[:, -1].copy()
        flux[backward] = flux[backward, ::-1]
        return log_g[:5, -1], flux, ends

    def imbalance(flat, scale):
        x = flat.reshape(rings, -1)
        flux = fields(x, scale)[1]
        up = (part * sa).T @ flux
        both = (part * (sa + se)).T @ flux
        decay = area / (rings * lifetime) * (
            1 + scale * upconversion * density * lifetime * x)
        return (x - up / (decay + both)).ravel()

    flat = np.tile(x_base, rings)
    for scale in (0.3, 1.0):
        flat = fsolve(imbalance, flat, args=(scale,), xtol=1e-10)
    assert np.max(np.abs(imbalance(flat, 1.0))) < 1e-7
    x = flat.reshape(rings, -1)
    log_g, flux, ends = fields(x, 1.0)
    ase_power = ends[5:] * h * c / lam[5:]
    return log_g, flux, x, ends, ase_power


loss_db_km, C_up, tau_pump_level = 10.0, 1e-24, 10e-6
loss = loss_db_km / 1000 / DB
plain = resolved()
grid_error = DB * np.max(np.abs(plain[0] - log_gain))
assert grid_error < 0.02          # trapezoid rule on a 0.15 m grid
with_loss = resolved(loss=loss)
with_ase = resolved(ase=1.0)
with_rings = resolved(rings=4)
with_up = resolved(upconversion=C_up)
with_all = resolved(rings=4, ase=1.0, loss=loss, upconversion=C_up)

# test: with background loss the total input and output fluxes alone no longer
# fix the mean inversion
spont = zeta * trapezoid(with_loss[2][0], grid)
excess = q_in.sum() - with_loss[3].sum() - spont
lost = loss * trapezoid(with_loss[1].sum(axis=0), grid)
assert abs(excess / lost - 1) < 0.02 and lost > 0.05 * spont

pump_rate = sig_a[0] * overlap[0] * q_in[0] / area
pump_level = pump_rate * (1 - x_base[0]) * tau_pump_level

# ---------- dropping the 1535 nm signal --------------------------------------
keep = np.array([0, 1, 3, 4])
_, dropped, _ = root_gains(q_in[keep], a[keep], g[keep], zeta, length)

# ---------- printed numbers --------------------------------------------------
print(f"ion density {density:.1e} m^-3, lifetime {lifetime*1e3:.0f} ms, "
      f"doped radius {radius*1e6:.1f} um, length {length:.0f} m")
print(f"temperature {temperature:.0f} K, McCumber crossing {crossing*1e9:.0f} nm")
print("mode radius: 980 nm {:.1f} um, 1480-1600 nm {:.1f} um".format(
    *(mode_radius(wave[:2]) * 1e6)))
for p, m, s in gaussians:
    print(f"absorption Gaussian: {p:.1e} m^2 at {m*1e9:.0f} nm, "
          f"std. dev. {s*1e9:.0f} nm")
print(f"doped area {area*1e12:.3f} um^2, zeta {zeta:.4e} 1/(s m)")
print("nm: sigma_a, sigma_e (1e-25 m^2); overlap; a, g (1/m)")
for i in range(5):
    print(f"{wave[i]*1e9:.0f}: {sig_a[i]*1e25:.3f}, {sig_e[i]*1e25:.3f}; "
          f"{overlap[i]:.4f}; {a[i]:.4f}, {g[i]:.4f}")
print("nm: input flux, saturation flux, output flux (1e15 1/s)")
for i in range(5):
    print(f"{wave[i]*1e9:.0f}: {q_in[i]/1e15:.4f}, {q_sat[i]/1e15:.4f}, "
          f"{q_in[i]*gain[i]/1e15:.4f}")
print(f"total input flux {q_in.sum()/1e15:.4f}, total output flux "
      f"{q_out/1e15:.4f} (1e15 1/s)")
print(f"lower bracket {max(0, q_in.sum()-zeta*length)/1e15:.4f} (1e15 1/s)")
print(f"flux difference {(q_in.sum()-q_out)/1e15:.4f} (1e15 1/s), "
      f"S(L) {S_total:.4f} m, mean inversion {S_total/length:.4f}")
print("nm: a L, (Qin-Qout)/Qsat, ln gain; gain (dB); power in, out (mW)")
for i in range(5):
    print(f"{wave[i]*1e9:.0f}: {a[i]*length:.4f}, {b[i]*S_total:.4f}, "
          f"{log_gain[i]:.4f}; {DB*log_gain[i]:.2f}; "
          f"{power_in[i]*1e3:.1f}, {power_out[i]*1e3:.3f}")
print(f"inversion at z=0 {x_base[0]:.3f}, middle {x_base[60]:.3f}, "
      f"z=L {x_base[-1]:.3f}")
print(f"B {B:.2f}; 1550 nm gain slope: {slope_pump:.4f} dB per mW of 980 nm, "
      f"{slope_signal:.2f} dB per mW of 1535 nm input")
print(f"1535 nm dropped: gain 1550 nm {DB*dropped[2]:.2f} dB, "
      f"1560 nm {DB*dropped[3]:.2f} dB")
print(f"980 nm pump alone: output {alone*h*c/wave[0]*1e3:.3f} mW")
print(f"largest ln-gain error: shooting {shoot_error:.1e}, reversed pump "
      f"{reverse_error:.1e}, random sets {random_error:.1e}")
print(f"resolved solver, no extra effect: largest error {grid_error:.4f} dB")
print("gain change (dB) at 1535, 1550, 1560 nm from neglected effects:")
for label, run in ((f"background loss {loss_db_km:.0f} dB/km", with_loss),
                   ("ASE, both directions", with_ase),
                   ("radial variation, 4 rings", with_rings),
                   (f"upconversion {C_up:.0e} m^3/s", with_up),
                   ("all four together", with_all)):
    d = DB * (run[0] - plain[0])[2:]
    print(f"  {label}: {d[0]:+.3f}, {d[1]:+.3f}, {d[2]:+.3f}")
print(f"ASE power: forward {with_ase[4][:48].sum()*1e3:.3f} mW, "
      f"backward {with_ase[4][48:].sum()*1e3:.3f} mW")
print(f"with loss: photons lost {lost/1e15:.2f}, spontaneous decays "
      f"{spont/1e15:.2f} (1e15 1/s)")
print(f"pump level at z=0: lifetime {tau_pump_level*1e6:.0f} us, pump rate "
      f"{pump_rate:.0f} 1/s, ion fraction {pump_level:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
ion density 5.0e+24 m^-3, lifetime 10 ms, doped radius 1.4 um, length 18 m
temperature 300 K, McCumber crossing 1530 nm
mode radius: 980 nm 2.0 um, 1480-1600 nm 2.8 um
absorption Gaussian: 3.0e-25 m^2 at 1530 nm, std. dev. 4 nm
absorption Gaussian: 2.0e-25 m^2 at 1545 nm, std. dev. 12 nm
absorption Gaussian: 2.2e-25 m^2 at 1490 nm, std. dev. 25 nm
doped area 6.158 um^2, zeta 3.0788e+15 1/(s m)
nm: sigma_a, sigma_e (1e-25 m^2); overlap; a, g (1/m)
980: 2.000, 0.000; 0.6247; 0.6247, 0.0000
1480: 2.031, 0.704; 0.3935; 0.3995, 0.1386
1535: 3.222, 3.569; 0.3935; 0.6339, 0.7021
1550: 1.957, 2.933; 0.3935; 0.3851, 0.5770
1560: 0.959, 1.753; 0.3935; 0.1887, 0.3449
nm: input flux, saturation flux, output flux (1e15 1/s)
980: 197.3374, 4.9285, 3.8562
1480: 149.0099, 5.7215, 60.8478
1535: 1.5455, 2.3045, 105.2588
1550: 1.5606, 3.2002, 117.9913
1560: 1.5706, 5.7699, 27.0468
total input flux 351.0239, total output flux 315.0009 (1e15 1/s)
lower bracket 295.6062 (1e15 1/s)
flux difference 36.0230 (1e15 1/s), S(L) 11.7005 m, mean inversion 0.6500
nm: a L, (Qin-Qout)/Qsat, ln gain; gain (dB); power in, out (mW)
980: 11.2444, 7.3092, -3.9352; -17.09; 40.0, 0.782
1480: 7.1917, 6.2961, -0.8956; -3.89; 20.0, 8.167
1535: 11.4104, 15.6315, 4.2211; 18.33; 0.2, 13.622
1550: 6.9309, 11.2565, 4.3256; 18.79; 0.2, 15.122
1560: 3.3972, 6.2432, 2.8461; 12.36; 0.2, 3.444
inversion at z=0 0.914, middle 0.583, z=L 0.506
B 98.65; 1550 nm gain slope: 0.0659 dB per mW of 980 nm, -7.06 dB per mW of 1535 nm input
1535 nm dropped: gain 1550 nm 20.89 dB, 1560 nm 13.53 dB
980 nm pump alone: output 29.085 mW
largest ln-gain error: shooting 1.1e-11, reversed pump 2.8e-12, random sets 1.2e-11
resolved solver, no extra effect: largest error 0.0002 dB
gain change (dB) at 1535, 1550, 1560 nm from neglected effects:
  background loss 10 dB/km: -0.135, -0.148, -0.162
  ASE, both directions: -0.044, -0.032, -0.018
  radial variation, 4 rings: +0.000, +0.000, +0.000
  upconversion 1e-24 m^3/s: -0.023, -0.017, -0.009
  all four together: -0.202, -0.196, -0.189
ASE power: forward 0.086 mW, backward 0.240 mW
with loss: photons lost 10.52, spontaneous decays 36.05 (1e15 1/s)
pump level at z=0: lifetime 10 us, pump rate 4004 1/s, ion fraction 0.0034
ALL CHECKS PASSED
```
